A calculation of elastic and piezoelectric constants begins with a choice: solve a series of distorted cells and difference the results, or solve the undistorted cell once and compute its linear response. If the strain is uniform, the second route needs it to act as a lattice-periodic perturbation. In Cartesian coordinates it does not. If a potential is carried along with the deformation $\mathbf r\to(1+\eta M)\mathbf r$, then $V_\eta(\mathbf r)=V((1+\eta M)^{-1}\mathbf r)$ and

$$\left.\frac{\partial V_\eta}{\partial\eta}\right|_{0}=-(M\mathbf r)\cdot\nabla V, \tag{1}$$

which grows with distance from the origin. The Bloch boundary conditions change as well. Both difficulties come from holding $\mathbf r$ fixed.

## Strain as a change of metric

Let the columns of $A$ be the lattice vectors and write $\mathbf r=A\mathbf s$, so that the cell is the unit cube in $\mathbf s$. A homogeneous deformation $F$ gives $A=FA_0$, and the metric is

$$g=A^TA=A_0^T(1+2Y)A_0,\qquad 1+2Y=F^TF, \tag{2}$$

where $Y$ is the Green–Lagrange strain. A rotation $R$ changes $F$ to $RF$ and leaves $F^TF$ unchanged, so it drops out.

A plane wave with integer label $\mathbf m$ and reduced Bloch vector $\boldsymbol\kappa$ has wave vector $2\pi A^{-T}(\boldsymbol\kappa+\mathbf m)=F^{-T}\mathbf q$, with $\mathbf q=2\pi A_0^{-T}(\boldsymbol\kappa+\mathbf m)$ its undistorted value. Its squared length is

$$x=\mathbf q^TF^{-1}F^{-T}\mathbf q=\mathbf q^T(1+2Y)^{-1}\mathbf q. \tag{3}$$

Put $Y=\sum_\alpha\eta_\alpha M_\alpha$ with symmetric $M_\alpha$, and expand $(1+2Y)^{-1}=1-2Y+4Y^2-\dots$. The term $4Y^2$ contains $4\eta_\alpha\eta_\beta(M_\alpha M_\beta+M_\beta M_\alpha)$ for $\alpha\ne\beta$, and $4\eta_\alpha^2M_\alpha^2$ on the diagonal. At zero strain, with subscripts denoting derivatives, both cases give

$$x_\alpha=-2\mathbf q^TM_\alpha\mathbf q,\qquad x_{\alpha\beta}=4\mathbf q^T(M_\alpha M_\beta+M_\beta M_\alpha)\mathbf q. \tag{4}$$

The volume is $\Omega=\Omega_0\det(1+2Y)^{1/2}$. Hence $\ln(\Omega/\Omega_0)=\tfrac12{\rm tr}\ln(1+2Y)={\rm tr}\,Y-{\rm tr}\,Y^2+\dots$, and

$$(\ln\Omega)_\alpha=t_\alpha\equiv{\rm tr}\,M_\alpha,\qquad(\ln\Omega)_{\alpha\beta}=-2\,{\rm tr}(M_\alpha M_\beta). \tag{5}$$

As a check, $M=1$ scales lengths by $(1+2\eta)^{1/2}$, so $x\propto(1+2\eta)^{-1}$, whose first two derivatives are $-2x$ and $8x$, as (4) gives.

## The energy in reduced form

Consider an insulator with doubly filled bands, local ionic potentials and local exchange, at zero macroscopic field. Let $\nu(\mathbf s)=\Omega n(\mathbf r)$, with Fourier coefficients $\nu_G$. Then $\int\nu\,d^3s$ is the electron number, and the orbitals obey $\int|u|^2d^3s=1$. Neither condition contains the strain. With k-point weights $w_k$ summing to one, the energy per cell is

$$\begin{aligned}U={}&2\sum_{nk}w_k\langle u_n|\tfrac{\hbar^2x}{2m}|u_n\rangle+\sum_G\nu_G^*\sum_s\frac{v_s(x)}{\Omega}e^{-i\mathbf q\cdot\boldsymbol\tau_s}\\&+\frac12\sum_{G\ne0}\frac{e^2|\nu_G|^2}{\epsilon_0\Omega x}-\frac{c_x}{\Omega^{1/3}}\int\nu^{4/3}d^3s+U_{\rm ion}.\end{aligned} \tag{6}$$

Here $\boldsymbol\tau_s$ is the undistorted ion position and $c_x=\tfrac34(3/\pi)^{1/3}e^2/4\pi\epsilon_0$. The factor $\Omega^{-1/3}$ arises because $\int n^{4/3}d^3r=\Omega\,\Omega^{-4/3}\int\nu^{4/3}d^3s$. At $G=0$ the divergent Coulomb parts cancel by neutrality, and $v_s$ stands for the finite limit of $v_s+Z_se^2/\epsilon_0x$.

For the ions, replace each point charge by a Gaussian too narrow to overlap its neighbours. With $S_G=\sum_sZ_se^{-i\mathbf q\cdot\boldsymbol\tau_s}$ and inverse width $\lambda$,

$$U_{\rm ion}=\sum_{G\ne0}\frac{e^2|S_G|^2e^{-x/4\lambda^2}}{2\epsilon_0\Omega x}-\frac{e^2(\sum_sZ_s)^2}{8\epsilon_0\lambda^2\Omega}-\frac{e^2\lambda}{4\pi^{3/2}\epsilon_0}\sum_sZ_s^2. \tag{7}$$

The second term is the finite $G=0$ part and the third removes the self-energy.

Apart from the kinetic and exchange terms and the constant self-energy, each term has the form $f(x)/\Omega$. From (5), $(1/\Omega)_\alpha=-t_\alpha/\Omega$ and $(1/\Omega)_{\alpha\beta}=[t_\alpha t_\beta+2{\rm tr}(M_\alpha M_\beta)]/\Omega$. The product rule gives

$$(f/\Omega)_\alpha=(f'x_\alpha-ft_\alpha)/\Omega, \tag{8}$$

$$\begin{aligned}(f/\Omega)_{\alpha\beta}=\frac1\Omega\{&f''x_\alpha x_\beta+f'(x_{\alpha\beta}-x_\alpha t_\beta-x_\beta t_\alpha)\\&+f[t_\alpha t_\beta+2{\rm tr}(M_\alpha M_\beta)]\}.\end{aligned} \tag{9}$$

For exchange, the same steps applied to $\Omega^{-1/3}$ give the factors $-t_\alpha/3$ and $t_\alpha t_\beta/9+\tfrac23{\rm tr}(M_\alpha M_\beta)$.

Every strain derivative is now a function of $\mathbf q$ or a lattice-periodic function of $\mathbf s$; the term $\mathbf r\cdot\nabla V$ has gone. A sublattice displacement $\mathbf u$, measured in the undistorted frame, multiplies that ion's phase by $e^{-i\mathbf q\cdot\mathbf u}$, so its derivative brings down $-i\mathbf q$. It can be treated as one more perturbation. Separable nonlocal potentials would add terms to $H$ and to the velocity used below; they are outside this derivation.

## Second derivatives from first-order orbitals

The orbitals make $U$ stationary under orthonormality conditions that do not contain the strain. The total first derivative is therefore the explicit one, $dU/d\eta_\alpha=\partial_\alpha U$, taken at fixed reduced orbitals. Dividing by $\Omega$ gives the stress at the reference cell.

Now differentiate $\partial_\alpha U$ with respect to $\eta_\beta$, letting the orbitals follow. Varying $\langle u_n|$ in $\partial_\alpha U$ produces $2w_kH_\alpha|u_n\rangle$, where $H_\alpha$ is the explicit derivative of the Kohn–Sham Hamiltonian at fixed $\nu$. Adding the complex conjugate,

$$U_{\alpha\beta}=\partial_\alpha\partial_\beta U+4\,{\rm Re}\sum_{nk}w_k\langle u_n|H_\alpha|u_n^\beta\rangle. \tag{10}$$

To find $u_n^\beta$, differentiate $H|u_n\rangle=E_n|u_n\rangle$ and project on an empty state $c$ at the same k. The term in $\partial E_n$ vanishes by orthogonality, leaving

$$|u_n^\beta\rangle=\sum_c|u_c\rangle\frac{\langle u_c|H_\beta+K[\nu^\beta]|u_n\rangle}{E_n-E_c},\qquad\nu^\beta=4\,{\rm Re}\sum_{nk}w_ku_n^*u_n^\beta. \tag{11}$$

Components along filled states can be omitted: orthonormality makes them an infinitesimal rotation among filled states, which changes neither density nor energy. The kernel $K$ contains the Hartree part $e^2\nu_G^\beta/(\epsilon_0\Omega x)$ for $G\ne0$, and the exchange part $v_x\nu^\beta/3\nu$, which follows from $v_x\propto\nu^{1/3}$. Since $\nu^\beta$ appears on both sides, (11) is solved self-consistently. It fails when a direct gap closes.

Equations (10) and (11) also hold in a finite plane-wave set with fixed integer labels. They then give the derivatives of that finite-basis energy. A distorted-cell calculation at fixed kinetic cutoff uses a different set for each strain, and agrees once the basis is converged.

The elastic constants used here are $C_{\alpha\beta}=U_{\alpha\beta}/\Omega$. Under residual stress, the choice of strain variable matters. For $F=1+\eta M$ one has $Y=\eta M+\tfrac12\eta^2M^2$, so the curvature in $\eta$ is $\Omega[C+{\rm tr}(\sigma M^2)]$. For a yz shear with $M_{yz}=M_{zy}=\tfrac12$ and hydrostatic stress $\sigma$, the extra term is $\sigma/2$. At zero stress it vanishes.

## Polarization

Let $\theta_i=2\pi\kappa_i$. In reduced coordinates the summed electron position is $2\sum_n\int d^3\kappa\,i\langle u_n|\partial_{\theta_i}u_n\rangle$, defined modulo lattice translations. Its derivative contains $i\langle u^\beta|\partial u\rangle+i\langle u|\partial u^\beta\rangle$. In a smooth periodic gauge the second term integrates by parts to $-i\langle\partial u|u^\beta\rangle$. With $z=\langle\partial u|u^\beta\rangle$ the sum is $i(z^*-z)=2\,{\rm Im}\,z$. Multiplying by the undistorted lattice vectors gives the electronic shift

$$\mathbf D_\beta=4\sum_{nk}w_k\,{\rm Im}\langle\nabla_ku_n|u_n^\beta\rangle. \tag{12}$$

Because $u_n^\beta$ lies in the empty states, the required part of $\nabla_ku_n$ has coefficients $\langle u_c|\hbar^2\mathbf q/m|u_n\rangle/(E_n-E_c)$.

Under strain with reduced ion positions fixed, only the electrons move in reduced coordinates. Under a displacement of ion $s$, its charge $Z_s$ moves too. With electron charge $-e$,

$$e_{14}^{\rm cl}=-\frac{eD_{\eta,x}}{\Omega},\qquad Z^*=Z_s-D_{u,x}. \tag{13}$$

This is the proper piezoelectric constant, since it follows reduced polarization and excludes the mere rotation or stretching of an existing dipole.

## Letting the sublattices relax

In zincblende, a yz shear $\eta$ drives a relative displacement $u$ along x. To second order the energy is $\tfrac12\Omega C_{44}^{\rm cl}\eta^2+U_{\eta u}\eta u+\tfrac12U_{uu}u^2$. Setting its $u$ derivative to zero and substituting back,

$$\frac{du}{d\eta}=-\frac{U_{\eta u}}{U_{uu}},\qquad C_{44}=C_{44}^{\rm cl}-\frac{U_{\eta u}^2}{\Omega U_{uu}},\qquad e_{14}=e_{14}^{\rm cl}+\frac{eZ^*}{\Omega}\frac{du}{d\eta}. \tag{14}$$

For a stable sublattice, $U_{uu}>0$, so relaxation cannot stiffen the crystal. The piezoelectric correction can have either sign.

A geometric scale for $u$ comes from the bond $\mathbf l=(a/4)(1,1,1)$. Its squared length changes by $2\mathbf l^TY\mathbf l+2\mathbf l\cdot\mathbf u=a^2\eta/8+au/2$. Constant length would require $u=-a\eta/4$. The Kleinman parameter

$$\zeta=-\frac4a\frac{du}{d\eta} \tag{15}$$

is thus one for preserved bond lengths and zero when the ions simply follow the strain.

## A model zincblende crystal

Take $a=0.55$ nm, with an ion of charge 3 at the origin and one of charge 5 at $a(1,1,1)/4$. Each ion has the potential energy

$$v_s(r)=-\frac{Z_se^2}{4\pi\epsilon_0r}{\rm erf}\frac{r}{\sqrt2b}+\left(V_1-V_2\frac{r^2}{b^2}\right)e^{-r^2/2b^2}+V_3e^{-r^2/2R^2}, \tag{16}$$

with $b=0.048$ nm, $V_1=83$ eV, $V_2=31$ eV and $R=0.15$ nm. The mesh is $4\times4\times4$ and the cutoff 120 eV. The height $V_3=0.627$ eV is fixed by requiring zero pressure at these settings; a different mesh or cutoff leaves a residual stress.

The response calculation gives $C_{11}=238$ GPa, $C_{12}=74$ GPa and $C_{44}^{\rm cl}=104.7$ GPa. With $U_{\eta u}=32.65$ eV/nm and $U_{uu}=1297.3$ eV/nm², (14) and (15) give

$$\frac{du}{d\eta}=-\frac{32.65}{1297.3}=-0.0252\ {\rm nm},\qquad\zeta=\frac{4(0.0252)}{0.55}=0.18.$$

The volume is 0.04159 nm³, so the softening is $32.65^2/(0.04159\times1297.3)=19.8$ eV/nm³, or 3.2 GPa. Hence $C_{44}=101.5$ GPa. Relaxation changes the stiffness by 3%, but it matters much more for polarization. With $Z^*=-2.80$, the ionic part is $(-2.80)(-0.0252)/0.04159=1.70\,e$/nm², or $0.27$ C/m². It opposes the clamped value of $-0.67$ C/m², leaving $e_{14}=-0.40$ C/m². Neither $Z^*$ nor the two parts are converged on this mesh; their errors largely cancel in the total, as discussed below.

A shear stress of 0.5 GPa then produces $\eta=0.5/101.5=0.49\%$, a sublattice displacement of $-0.12$ pm and a polarization of $-0.20$ µC/cm².

The formulas were tested against distorted crystals on a $2\times2\times2$ mesh, with strains of $\pm0.004$ and displacements of $\pm0.5$ pm. Response and finite distortion gave 284.67 and 284.68 GPa for $C_{11}$, and both gave 132.34 GPa for relaxed $C_{44}$. The lattice constant was kept at 0.55 nm, so this mesh had a residual stress of $-8.4$ GPa; both sides used the Green–Lagrange definition.

Berry phases tested (12) along $\mathbf b_1$, on strings of 20 points with a $2\times2$ transverse mesh. The reduced electron shift per unit shear was $-0.2724$ by both routes. Per displacement it was $-11.79$ from response and $-11.82$ nm$^{-1}$ from finite differences.

## How far the numbers can be trusted

Agreement between the two routes establishes the derivatives at given numerical settings; it does not establish convergence. Going from a $3\times3\times3$ to a $4\times4\times4$ mesh lowers $C_{44}$ by 5.2 GPa, about 5% of its final value, and changes $e_{14}$ by $+0.03$ C/m². Raising the cutoff from 120 to 150 eV on the $2\times2\times2$ mesh changes $C_{44}$ by only $-0.2$ GPa but $e_{14}$ by $-0.17$ C/m², some 40% of the value quoted above. That mesh is too coarse to be representative. On a shifted mesh of 32 points, with the polarization from Berry phases, raising the cutoff from 120 to 180 eV at the same lattice constant changes $e_{14}$ by $-0.04$ C/m² and $C_{44}$ by $-1.6$ GPa, lowers $\zeta$ from 0.18 to 0.12, and leaves a pressure of about 3.5 GPa.

The Born charge is also mesh-sensitive. Here $\mathbf b_1=(2\pi/a)(-1,1,1)$, so an electron shift $D_x$ along x changes the first reduced coordinate by $-D_x/a$. If the shift on the strings is taken as parallel to the displacement, then $D_{u,x}=11.79\times0.55=6.5$ and $Z^*\approx5-6.5=-1.5$, against $-2.8$ on the production mesh. The smaller value is the better one. With a shifted mesh of 256 points and densely sampled Berry phases at 120 eV, $Z^*=-1.44$, the ionic part of $e_{14}$ is 0.15 C/m² instead of 0.27 C/m², and the clamped part is $-0.54$ C/m² instead of $-0.67$ C/m². The total, $-0.39$ C/m², hardly moves. There is a further limit. Moving both ions together is a translation, so their Born charges must cancel, but (12) on a finite mesh does not guarantee this. On the $4\times4\times4$ mesh the two charges sum to $-1.7$, so the first ion carries about $+1.1$ against $-2.8$; on the 256-point mesh the sum is $-0.05$. The computed ionic part therefore also depends on which ion is moved. The piezoelectric result should be read as about $-0.4$ C/m², good to roughly 10–15%, and the polarization derived from it shares that uncertainty. On the 256-point mesh at 120 eV, $C_{11}=233$ GPa, $C_{44}=100$ GPa, the bulk modulus is 126 GPa and $\zeta=0.20$. Given also its cutoff dependence, $\zeta$ is known only to lie roughly between 0.1 and 0.2. Convergence of the elastic constants does not guarantee that of the polarization.

The model resembles III–V semiconductors in structure and lattice constant, but its response is not typical of them. For GaAs, rough values are 120 GPa for $C_{11}$, 60 GPa for $C_{44}$ and 0.16 C/m² for the magnitude of $e_{14}$. The model's $C_{11}$ is about 2 times and its $C_{44}$ about 1.7 times as large. Its $e_{14}$, about 0.4 C/m² in magnitude, is also larger. The model's numbers should not be used for designing a GaAs device.

At fixed reduced density $\nu$, the omitted correlation would contribute a pressure of $-2.4$ GPa in the Wigner approximation. Divided by three times the bulk modulus of 129 GPa, this gives a contraction of the lattice constant by 0.6%. The figure leaves out the change of $\nu$ itself; with the correlation included self-consistently, the pressure is $-1.9$ GPa and the contraction 0.5%. Thermal motion can be estimated roughly by treating each cell as an independent classical oscillator with stiffness $U_{uu}$, although $U_{uu}$ strictly describes all cells moving alike. At 400 K the relative motion of the two ions in a cell is then $(k_BT/U_{uu})^{1/2}$, or 5 pm rms along one axis, about 2% of the 238 pm bond. Modes in which neighbouring cells move differently can be softer, so the true relative motion may be larger. Even 5 pm exceeds the static displacement under the example stress, but it is a fluctuation about the mean; its effect on the elastic constants has not been calculated. Nonlinearity is small here: on the coarse mesh, with ions clamped, the energy at 0.49% shear departs from the quadratic law by 0.005%.

Devices can also break the zero-field condition. In a thin plate with faces normal to x and no free charge on them, the electric displacement along x vanishes, $e_{14}\eta+\epsilon\mathcal E=0$. The stress $C_{44}\eta-e_{14}\mathcal E$ then becomes $(C_{44}+e_{14}^2/\epsilon)\eta$. Since $\epsilon>\epsilon_0$, the stiffening is less than $e_{14}^2/\epsilon_0$, which is about 18 GPa for the computed $e_{14}$. For a relative permittivity of 10, a rough semiconductor value, the stiffening would be about 1.8 GPa, or 2% of $C_{44}$. Both figures vary as the square of $e_{14}$ and share its uncertainty. The numerical output follows.

## Table of computed values

```
ion charges 3 and 5 e, width 0.048 nm
short-range strengths: core 83 eV, well 31 eV
lattice constant (chosen) 0.55 nm
pressure without soft repulsion -47.4 GPa
soft repulsion: radius 0.15 nm, height 0.6267 eV
residual pressure 0.000 GPa
plane-wave cutoff 119.9 eV, k mesh 4x4x4
cell volume 0.04159 nm^3
Kohn-Sham gap on the mesh 1.44 eV
C11 237.7 GPa
C12 74.1 GPa
bulk modulus 128.6 GPa
C44 clamped ions 104.7 GPa
C44 relaxed ions 101.5 GPa
U_uu 1297.3 eV/nm^2
U_eta,u 32.65 eV/nm
du/d(eta) -0.0252 nm
Kleinman parameter 0.183
Born charge of second ion -2.801 e
e14 clamped ions -0.6719 C/m^2
e14 ionic part 0.2716 C/m^2
e14 relaxed ions -0.4002 C/m^2
applied shear stress 0.5 GPa gives shear strain 0.493 %
sublattice displacement -0.124 pm
polarization -0.1972 uC/cm^2
finite strain step 0.004, finite displacement step 0.50 pm
test stress xx: response -8.3878, finite -8.392 GPa
test C11: response 284.67, finite 284.68 GPa
test (C11+2C12)/3: response 151.66, finite 151.69 GPa
test C44 clamped: response 136.8, finite 136.81 GPa
test sublattice shift per shear: response -0.027739, finite -0.027742 nm
test C44 relaxed: response 132.34, finite 132.34 GPa
test electron shift per shear: response -0.27243, finite -0.27242 cell
test electron shift per displacement: response -11.79, finite -11.819 cell/nm
mesh 3 to 4 changes C44 by -5.23 GPa
mesh 3 to 4 changes e14 by 0.0328 C/m^2
cutoff raised to 149.8 eV (coarse mesh):
  C44 changes by -0.21 GPa
  e14 changes by -0.1651 C/m^2
omitted correlation pressure (Wigner) -2.44 GPa
  lattice constant shift from it -0.63 %
classical thermal sublattice motion at 400 K 5.15 pm rms
  compared with bond length 238.2 pm
clamped energy beyond quadratic at this strain 0.005 %
open-circuit stiffening of C44 below 18.092 GPa
```
